# Inhomogeneous line shapes from random perturbers: donor lines in compensated Si

Neutral donors in a crystal sit among randomly placed perturbers, which shift each donor's transition energy by a different amount. The histogram of these shifts is the inhomogeneous line. This guide derives its shape twice. At each **Predict** prompt, cover the text below and commit to an answer.

## Setting and conventions

Each donor contributes a sharp line of equal strength, displaced by

$$X=\sum_j w_j,\qquad w_j=\pm\,C\,g(\Omega_j)\,r_j^{-s},\qquad C>0 .$$

The perturbers have number density $n$ and independent, uniformly distributed positions. The signs are independent and equally probable unless stated otherwise. Write

$$\alpha=3/s,\qquad \varphi(t)=\langle e^{itX}\rangle,\qquad p(X)=\frac1{2\pi}\int_{-\infty}^{\infty}\varphi(t)\,e^{-itX}dt ,$$

with $X$ an energy and $t$ an inverse energy.

In compensated Si the perturbers are ionised donors and acceptors, modelled as unscreened charges $Ze$ with $Z=\pm1$ in equal numbers. To first order, the multipole expansion of the electron's potential energy gives two model lines:

- **Dipole line.** If the mean electron position along a fixed axis differs by $d$ between the two levels, then $w=-ZB\cos\theta/r^2$ with $B=e^2d/(4\pi\epsilon\epsilon_0)$.
- **Quadrupole line.** If $d=0$ but $\langle 3z^2-r^2\rangle$ differs by $Q>0$ between axially symmetric levels, then $w=ZA(1-3\cos^2\theta)/r^3$ with $A=e^2Q/(16\pi\epsilon\epsilon_0)$.

Both forms are extended to all $r$ until a core is introduced below.

The claim to be proved, for $s>3/2$, is

$$\boxed{\varphi(t)=e^{-K|t|^{\alpha}},\qquad K=\tfrac13\,n\,C^{\alpha}G_\alpha S_\alpha}$$

$$G_\alpha=\int|g|^\alpha d\Omega,\qquad S_\alpha=\int_0^\infty\frac{\sin y}{y^{\alpha}}dy=\frac{\pi}{2\,\Gamma(\alpha)\sin(\pi\alpha/2)} .$$

The value of $S_\alpha$ for $0<\alpha<2$ follows by writing $y^{-\alpha}=\Gamma(\alpha)^{-1}\int_0^\infty q^{\alpha-1}e^{-qy}dq$. The $y$ integral gives $1/(1+q^2)$, and $\int_0^\infty q^{\alpha-1}/(1+q^2)\,dq=\pi/(2\sin(\pi\alpha/2))$.

## Route 1: average one perturber, then multiply

Put $N=nV$ perturbers in a sphere of volume $V$ centred on the donor.

> **Predict.** How does $\varphi$ for $N$ independent perturbers follow from the average over one?

It is a product of $N$ equal factors. The two signs cancel the sine part, so

$$\varphi_N(t)=\left[1-\frac1V\int_V(1-\cos tw)\,d^3r\right]^N\longrightarrow \exp\left[-n\int(1-\cos tw)\,d^3r\right].$$

The limit $V\to\infty$ exists: near the donor the integrand is at most 2, and far away it falls as $r^{-2s}$, which is integrable in three dimensions for $s>3/2$.

> **Predict.** Which power of $t$ comes out, before any integral is done?

Substitute $y=|t|C|g|r^{-s}$ along each direction. Then $r^3=(|t|C|g|)^\alpha y^{-\alpha}$, and

$$\int(1-\cos tw)\,d^3r=\frac{\alpha}{3}(C|t|)^\alpha G_\alpha\int_0^\infty\frac{1-\cos y}{y^{1+\alpha}}dy=\frac13(C|t|)^\alpha G_\alpha S_\alpha .$$

The last step is an integration by parts, with vanishing boundary terms for $0<\alpha<2$. This proves the boxed result.

### $s=3$: Lorentzian

Here $\alpha=1$, $S_1=\pi/2$ and $g=1-3\cos^2\theta$. With $\mu=\cos\theta$, the sign of $g$ changes at $\mu=1/\sqrt3$, and

$$\int_{-1}^{1}|1-3\mu^2|\,d\mu=\frac{8}{3\sqrt3},\qquad G_1=\frac{16\pi}{3\sqrt3}.$$

Hence $\varphi=e^{-\gamma|t|}$ and

$$p(X)=\frac1\pi\frac{\gamma}{X^2+\gamma^2},\qquad \gamma=\frac{8\pi^2nA}{9\sqrt3},$$

where $\gamma$ is the half width at half maximum.

> **Predict.** If all charges were positive, would the line stay centred at zero?

No. The sine part now survives. With $u=r^{-3}$ and an outer radius $R$, put $\varepsilon=R^{-3}$. For small $\varepsilon$,

$$\int_\varepsilon^\infty\frac{\sin au}{u^2}du\to a\,(1-\gamma_E-\ln|a|\varepsilon),$$

where $\gamma_E$ is Euler's constant. Since $\int g\,d\Omega=0$, the divergent logarithm drops out and $\ln|g|$ remains. The Lorentzian keeps its width, but its centre moves to

$$X_0=-\frac{2\pi nA}{3}\int_{-1}^{1}g\ln|g|\,d\mu=\frac{2\pi nA}{3}\left[\frac43-\frac{4\ln(2+\sqrt3)}{3\sqrt3}\right],$$

which is 0.132 of the half width. This value belongs to the spherical outer boundary.

### $s=2$: Holtsmark

Now $\alpha=3/2$, $g=\cos\theta$, $G_{3/2}=8\pi/5$ and $S_{3/2}=\sqrt{2\pi}$, so

$$\varphi(t)=\exp\left[-\tfrac{4}{15}\,n\,(2\pi B|t|)^{3/2}\right].$$

This is the transform of one Cartesian component of a Holtsmark-distributed vector. To see the Holtsmark law for the magnitude $f$ of the vector, note that a component of an isotropic vector has density $p(X)=\int_{|X|}^\infty W(f)/(2f)\,df$. Differentiation gives

$$W(f)=-2f\,p'(f)=\frac{2f}{\pi}\int_0^\infty t\sin(ft)\,\varphi(t)\,dt .$$

The dipole line therefore has shape $p$. A transition whose shift is proportional to the field magnitude has shape $W$.

### $s=6$: one-sided Lévy

Consider a model in which neutral perturbers of density $n$ all shift the line upwards by $C/r^6$. The sum is positive, so use the Laplace transform. With $u=r^{-3}$,

$$\langle e^{-qX}\rangle=\exp\left[-\frac{4\pi n}{3}\int_0^\infty\frac{1-e^{-qCu^2}}{u^2}du\right]=e^{-\kappa n\sqrt q},\qquad \kappa=\tfrac43\pi^{3/2}\sqrt C .$$

Setting $q=-it$ gives the Fourier transform $\exp[-\kappa n\sqrt{-it}\,]$, with the root of positive real part. The power is again $|t|^{3/s}$, but the constant is complex. The line is

$$p(X)=\frac{\kappa n}{2\sqrt\pi}\,X^{-3/2}e^{-\kappa^2n^2/(4X)}\quad(X>0),$$

with its peak at $X=\kappa^2n^2/6=8\pi^3n^2C/27$. Shifts of the opposite sign mirror it.

### Many comparable contributions: Gaussian

Return to the quadrupole line and exclude perturbers from a core $r<r_0$. Let $N_0=4\pi nr_0^3/3$ be the mean number that the core volume would otherwise hold.

> **Predict.** Must $N_0$ be small or large for a Gaussian?

Large. The second and fourth cumulants are $n\int w^2d^3r$ and $n\int w^4d^3r$ over $r>r_0$, so

$$\sigma^2=\frac{16\pi nA^2}{15r_0^3},\qquad \frac{n\int w^4d^3r}{\sigma^4}=\frac{5}{7N_0}.$$

Since $0\le\cos x-1+x^2/2\le x^4/24$, the exponent at $t=\tau/\sigma$ differs from $-\tau^2/2$ by at most $5\tau^4/(168N_0)$. For $N_0\to\infty$ the line tends to a Gaussian of variance $\sigma^2$.

In the opposite limit, restoring the core changes the exponent by at most $2N_0$. For $N_0\to0$ the Lorentzian transform returns.

## Route 2: superpose, rescale, look at one close perturber

This route replaces the volume integral of $1-\cos tw$ by a symmetry argument and a counting argument. The perturbers form a Poisson process filling all space, without a core.

**Step 1, superposition.** Two independent Poisson sets of densities $n_1$ and $n_2$ together form one of density $n_1+n_2$. Their shifts add, so $\varphi_{n_1+n_2}=\varphi_{n_1}\varphi_{n_2}$. With symmetric signs $\varphi_n$ is real, and $\varphi_n=\varphi_{n/2}^2\ge0$. Because $\varphi_n\le1$, it does not increase with $n$.

**Step 2, rescaling.** A set of density $n$ is a set of unit density with all distances multiplied by $n^{-1/3}$.

> **Predict.** By what factor does this multiply the shift?

By $n^{s/3}$, so $\varphi_n(t)=\varphi_1(n^{s/3}t)$. As $n\to0$ this tends to 1, which excludes zeros of $\varphi_n$. The monotone solution of Step 1 is then $\varphi_n=e^{-n\psi(t)}$, and rescaling demands $n\psi(t)=\psi(n^{s/3}t)$. Therefore

$$\varphi_n(t)=e^{-nk|t|^{3/s}} .$$

The exponent is settled; the constant $k$ is not.

**Step 3, the wing.** Let $T_n(x)$ be the probability that $X>x>0$. Fix $x$ and let $n\to0$.

> **Predict.** How many perturbers produce such a shift?

One. Call a perturber strong if $|w|>\varepsilon$.

- Two or more strong ones occur with probability of order $n^2$.
- The weak ones have zero mean sum and variance proportional to $n\varepsilon^{2-\alpha}$, finite for $\alpha<2$. By Chebyshev's inequality their sum exceeds $\eta$ in magnitude with probability at most of order $n\varepsilon^{2-\alpha}/\eta^2$.

Divide by $n$, and let $n\to0$, then $\varepsilon\to0$, then $\eta\to0$. What remains is the volume in which one perturber gives $w>x$, with half the signs favourable:

$$\frac{T_n(x)}{n}\to v\,x^{-\alpha},\qquad v=\tfrac16C^\alpha G_\alpha .$$

By rescaling, the same law is the far wing at unit density: $T_1(x)\to v\,x^{-\alpha}$ as $x\to\infty$.

**Step 4, the constant.** For a symmetric distribution, integration by parts gives, for $t>0$,

$$1-\varphi_1(t)=2\int_0^\infty\sin y\;T_1(y/t)\,dy\;\to\;2v\,S_\alpha t^\alpha\qquad(t\to0).$$

The limit may be taken inside because $x^\alpha T_1(x)$ is bounded and $T_1$ is monotone. Comparison with $1-e^{-kt^\alpha}\to kt^\alpha$ yields $k=2vS_\alpha=\frac13C^\alpha G_\alpha S_\alpha$, the boxed result.

**The named cases.**

- For $s=3$, $v=8\pi A/(9\sqrt3)$ and $S_1=\pi/2$, so $\gamma=\pi nv=8\pi^2nA/(9\sqrt3)$.
- For $s=2$, $v=4\pi B^{3/2}/15$ and $S_{3/2}=\sqrt{2\pi}$ return the Holtsmark exponent.
- For $s=6$ with positive shifts, Steps 1 and 2 apply to the Laplace transform and give $e^{-nk\sqrt q}$. The weak sum has mean proportional to $n\varepsilon^{1/2}$, so Markov's inequality replaces Chebyshev's. All signs are favourable, hence $v=\frac{4\pi}3\sqrt C$. Then $1-\langle e^{-qX}\rangle=\int_0^\infty e^{-y}T_1(y/q)dy\to v\sqrt{\pi q}$, so $k=\kappa$.
- With a core, Step 2 fails but Step 1 survives. Density $n=Mn_1$ gives a sum of $M$ independent copies with finite variance. The central limit theorem makes it Gaussian as $M\to\infty$.

## Numbers for the model donor

Take $n=$ 10¹⁶ cm⁻³ charged impurities and the static dielectric constant 11.7 of Si (compiled value, Ioffe Institute, 300 K) as the model's permittivity. Assumed parameters are $Q=$ 20 nm², $d=$ 0.5 nm and $r_0=$ 5 nm.

| Quantity | Value |
|---|---|
| Quadrupole strength $A$ | 0.615 eV nm³ |
| Lorentzian half width $\gamma$ | 0.0312 meV |
| Dipole-line energy scale $K^{2/3}$ | 0.0744 meV |
| Core number $N_0$ | 0.00524 |
| $5/(7N_0)$ | 136 |

The half width and $K^{2/3}$ belong to the lines without a core. A Gaussian would have a fourth-cumulant ratio of zero, so the quadrupole line with this core is far from Gaussian. The core changes its Lorentzian transform by a factor of at most $e^{2N_0}=$ 1.01.

## What each route assumes

**Both** assume additive shifts, independent uniform positions, sharp individual lines of equal strength and $s>3/2$. Independent, equally probable signs make the exponent real.

**Route 1** assumes that the one-perturber integral converges as the volume grows. It does not need a power law, so it also treats the core at any density.

**Route 2** assumes a Poisson process and a shift that is a pure power of distance at every $r$. Its constant comes from the wing, where one close perturber decides. With a core it supplies the Gaussian limit, but not the line at intermediate density.